Anisotropic multivalley conductivity and the transport tensor of 4H-SiC

**1. What symmetry and dimensions fix**

In a weak uniform electric field F the current density is J = σF, with σ a 3×3 tensor. 4H-SiC has the point group 6mm: rotations by multiples of 60° about the c axis, and mirror planes containing that axis. Take z along c. If R is one of these operations, rotating the field must rotate the current, so

σ = R σ Rᵀ.

The 180° rotation, diag(−1, −1, 1), reverses the signs of σ_xz, σ_yz, σ_zx and σ_zy, which must therefore vanish. The mirror diag(1, −1, 1) reverses σ_xy and σ_yx, which vanish too. The tensor is now diag(a, b, c). A rotation by φ about z gives it the xy element (a − b) sin φ cos φ. For φ = 60° this must still be zero, so a = b and

σ = diag(σ⊥, σ⊥, σ∥).

Two numbers remain. From charge e, density n, a relaxation time τ and a mass m, the combination with the dimension of a conductivity that is quadratic in e and linear in n is e²nτ/m. What has to be found is which mass enters σ⊥ and which enters σ∥, and when a single τ serves both.

**2. The simple case: one spherical valley**

Let ε be the energy above the valley minimum, f₀(ε) the Fermi function and f₀′ = df₀/dε, which is negative. The electron charge is −e with e > 0, so the force is −eF. Write the distribution as f₀ + f₁, with f₁ linear in F. In the steady state, with a relaxation time τ(ε),

−(e/ħ) F·∇ₖf₀ = −f₁/τ.

Since ∇ₖf₀ = ħv f₀′, this gives

f₁ = eτ f₀′ (F·v).

The current is J = −e ∫ 2d³k/(2π)³ v f₁, where the 2 counts spin. The two minus signs, from the charge and from f₀′, combine into

σ_ij = e² ∫ 2d³k/(2π)³ v_i v_j τ(ε) (−f₀′).   (1)

For ε = ħ²k²/2m the angular average of v_i v_j is (v²/3)δ_ij = (2ε/3m)δ_ij. The volume element is proportional to √ε dε, with the same constant in σ and in n, so the constant cancels from their ratio:

σ = e²n⟨⟨τ⟩⟩/m,

⟨⟨τ⟩⟩ = (2/3) ∫ τ ε^(3/2) (−f₀′) dε / ∫ ε^(1/2) f₀ dε.   (2)

Three limits check the factor 2/3.

Constant τ: integration by parts gives ∫ε^(3/2)(−f₀′)dε = (3/2)∫ε^(1/2)f₀dε, so ⟨⟨τ⟩⟩ = τ, the Drude result.

Low temperature: −f₀′ becomes a delta function at the Fermi energy ε_F, and the denominator becomes (2/3)ε_F^(3/2). Hence ⟨⟨τ⟩⟩ = τ(ε_F).

Dilute electrons: f₀ is proportional to exp(−ε/k_BT), where k_B is Boltzmann's constant. For τ = τ₀(ε/k_BT)^r with r > −5/2, the integrals are gamma functions. With Γ(5/2) = (3/2)Γ(3/2),

⟨⟨τ⟩⟩ = τ₀ Γ(5/2 + r)/Γ(5/2).   (3)

**3. One valley with a general mass tensor**

Let the minimum lie at k₀ and put q = k − k₀. To second order in q,

ε = (ħ²/2) qᵀA q,  v = ħA q,  A = M⁻¹,

where M is a symmetric positive mass tensor that need not be diagonal in the chosen axes. Let M^(1/2) be its symmetric positive square root and set ħq = M^(1/2)w. Then

ε = ½ wᵀ M^(1/2) A M^(1/2) w = w²/2,

v = A M^(1/2) w = M^(−1/2) w.

The energy surfaces are spheres in w. Since τ depends on ε alone, the angular average can be taken on the sphere, where w_i w_j → (w²/3)δ_ij = (2ε/3)δ_ij. Therefore

v vᵀ → M^(−1/2) (2ε/3) M^(−1/2) = (2ε/3) A.

The volume element is d³q = (det M)^(1/2) d³w/ħ³. This factor appears in both the current and the valley density n_v, so once n_v is factored out the same average (2) remains:

σ_v = e² n_v ⟨⟨τ⟩⟩ A.   (4)

For A = 1/m times the unit matrix, the result of section 2 returns. A stricter test used a tensor A with all off-diagonal elements present, at a Fermi level one k_BT above the minimum. A direct sum of (1) over a three-dimensional k grid agreed with (4) to 1.1×10⁻⁶ of the largest tensor element.

**4. The valleys of 4H-SiC**

That the conduction-band minima lie at the M points, the midpoints of the side faces of the hexagonal Brillouin zone, is taken here as an input. The band is treated as parabolic and free of degeneracy apart from spin. Spin splitting and the higher conduction bands are left out.

The group 6mm has 12 operations. Four of them bring M back to itself or to a point differing from it by a reciprocal-lattice vector: the identity, the 180° rotation, the mirror plane containing ΓM and c, and the mirror plane perpendicular to ΓM. The number of distinct valleys is 12/4 = 3. The six face midpoints form three equivalent pairs, and each pair is one complete valley.

For valley 1 let x point along MΓ, y along MK and z along ML. The two mirrors are diag(1, −1, 1) and diag(−1, 1, 1). The first forbids A_xy and A_yz, the second forbids A_xy and A_xz. Hence

A₁ = diag(a₁, a₂, a₃) = diag(1/m_MΓ, 1/m_MK, 1/m_ML).

The other two valleys are copies turned by φ = 120° and 240° about c. With the mean ā = (a₁ + a₂)/2 and the difference δ = a₁ − a₂, a copy turned by φ has

A_xx = a₁cos²φ + a₂sin²φ = ā + (δ/2) cos 2φ,

A_yy = a₁sin²φ + a₂cos²φ = ā − (δ/2) cos 2φ,

A_xy = (a₁ − a₂) sin φ cos φ = (δ/2) sin 2φ.

Over the three valleys cos 2φ takes the values 1, −½, −½ and sin 2φ the values 0, −√3/2, +√3/2. Both sums are zero. With n/3 electrons in each valley,

σ⊥ = e²n⟨⟨τ⟩⟩/m⊥,  1/m⊥ = ½(1/m_MΓ + 1/m_MK),

σ∥ = e²n⟨⟨τ⟩⟩/m∥,  m∥ = m_ML,   (5)

σ⊥/σ∥ = m_ML (m_MΓ + m_MK)/(2 m_MΓ m_MK).   (6)

Inverse masses are averaged because the valleys conduct in parallel. If the two in-plane masses are equal, (6) reduces to m_ML/m_MΓ, the ratio for a single spheroid. If m_MΓ grows without limit, m⊥ tends to 2m_MK: each valley then conducts along one in-plane line, and half of that ability survives the average. The ratio (6) equals 1 whenever m_ML = m⊥, which does not require m_MΓ = m_MK. An isotropic conductivity therefore does not show that the valleys are spherical.

The cancellation does not depend on the ellipsoidal form. Let s be any 3×3 tensor giving the current of one valley, and let R be the 120° rotation. In the plane, (R − 1)(1 + R + R²) = R³ − 1 = 0. Since R − 1 is invertible there, 1 + R + R² = 0. The pairs (s_xz, s_yz) and (s_zx, s_zy) turn as plane vectors, so they average to zero. The symmetric traceless in-plane part turns by twice the angle and also averages to zero. What remains is (s_xx + s_yy)/2, s_zz, and an antisymmetric part (s_xy − s_yx)/2, which commutes with rotations. The mirrors remove this last part at zero magnetic field.

**5. Numbers for a three-valley model**

Round masses, not those of 4H-SiC, make the arithmetic visible: m_MΓ = 0.8, m_MK = 0.2 and m_ML = 0.4 in units of the free-electron mass m₀. Neither the size of the resulting anisotropy nor which direction conducts better should be carried over to the real material. Then

m₀/m⊥ = ½(1.25 + 5) = 3.125,  m⊥ = 0.32 m₀,  m∥ = 0.40 m₀,

and σ⊥/σ∥ = 0.40/0.32 = 1.25.

Take n = 10¹⁷ cm⁻³ mobile electrons (the donor density must be higher if ionization is incomplete), T = 300 K, τ₀ = 0.1 ps and r = −½. The effective density of states of the three valleys is 1.9×10¹⁹ cm⁻³, so n is about 0.5 % of it and (3) applies:

⟨⟨τ⟩⟩ = 0.1 ps × Γ(2)/Γ(5/2) = 0.1 ps × 0.752 = 0.0752 ps.

The mobilities e⟨⟨τ⟩⟩/m are

μ⊥ = 413 cm²/(V s),  μ∥ = 331 cm²/(V s).

Multiplication by en = 0.01602 C/cm³ gives

σ⊥ = 6.62 S/cm = 662 S/m,  σ∥ = 5.30 S/cm = 530 S/m.

**6. When the relaxation time is not a scalar**

Equation (6) rests on τ(ε). To see what survives without it, consider elastic scattering with a symmetric rate W(k, k′), within and between valleys. Write f₁ = e f₀′ F·g(k), which generalizes τv to a vector g. The Boltzmann equation becomes

∫ W(k, k′) [g(k) − g(k′)] dk′ = v(k),   (7)

where dk′ includes the density of states on the energy surface, and

σ_ij = e² ∫ 2d³k/(2π)³ (−f₀′) v_i g_j.

Suppose W(Rk, Rk′) = W(k, k′) for a crystal operation R, and define h(k) = Rᵀg(Rk). Inserting h in the left side of (7) and renaming k′ gives Rᵀv(Rk) = v(k), so h solves the same equation as g. If scattering connects all the valleys, two solutions differ by a constant on each energy surface. That constant carries no current, because v averages to zero there. Thus g(Rk) may be replaced by R g(k) in the current, and σ = RσRᵀ. The two-component form holds for coupled valleys as well.

The mass ratio has no such protection. The mirrors of valley 1 keep its current tensor diagonal, so one may define a time τ_i for each axis by setting the diagonal elements to e²n_vτ_i/m_i. For the model masses,

σ⊥/σ∥ = ½(0.4/0.8 × τ₁ + 0.4/0.2 × τ₂)/τ₃ = (0.25τ₁ + τ₂)/τ₃,

which is 1.25 when the three times agree.

Equation (7) was solved numerically on one energy surface with three coupled valleys. With uniform W, a g proportional to v averages to zero over the energy surface, so the in-scattering term vanishes and this g solves (7); the numerical solution gave 1.2500, as it should. The second case used a screened-impurity form, W proportional to the sum of 1/(|k − k′ + G|² + q₀²)² over the in-plane reciprocal-lattice vectors G no longer than four times the distance ΓM, with G = 0 included. Here q₀ is 0.15 of the distance ΓM, equal to the radius of the energy surface along the axis with mass 0.4 m₀. These are model values. For a lattice constant near 3.08 Å and a relative permittivity near 9.7, this surface lies about 0.3 eV above the minimum. At the density and temperature of section 5, the Debye wave number is only about 0.007 ΓM, some 0.13 of the thermal radius, and intravalley scattering with that weaker screening gives a ratio of about 1.07. The truncated sum keeps the 120° rotation and the mirrors through ΓM exactly, and the 180° rotation to within 1 %. Transitions between valleys were strengthened a hundredfold so that the isotropy was tested with strongly coupled valleys. The ratio fell to 1.10, which is 12 % below the mass formula. The fall does not come from this strengthening: for factors from 1 to 10⁵ the ratio stays between 1.10 and 1.12. Adding longer in-plane vectors G moves it by about 0.002. The reciprocal-lattice vectors along c, only about 0.53 ΓM apart in 4H-SiC, matter much more: including them gives a ratio of about 1.20, so most of the fall to 1.10 depends on leaving them out. The in-plane anisotropy (σ_xx − σ_yy)/(σ_xx + σ_yy) stayed at rounding level, 2×10⁻¹⁶.

The ratio alone does not give the three times separately, so it does not show which of them causes the fall.

When the scattering inside valley 1 alone was tripled, the in-plane anisotropy rose to 0.089. The isotropy thus comes from the equivalence of the valleys and is in general lost without it.

**7. Unequal valley populations**

An in-plane uniaxial strain can shift the valleys relative to each other. Let valley v hold a fraction p_v of the electrons, and keep the masses and ⟨⟨τ⟩⟩ common to all three. The latter holds for dilute electrons whose τ depends on the energy above their own minimum, which excludes intervalley scattering. With uniform elastic scattering as strong between valleys as within one, the anisotropy of the example below would be −0.14 instead of −0.082, with the same sign. From the matrix elements of section 4,

σ_xx − σ_yy = e²n⟨⟨τ⟩⟩ δ Σ p_v cos 2φ_v,

σ_xy = e²n⟨⟨τ⟩⟩ (δ/2) Σ p_v sin 2φ_v.

The second sum is (√3/2)(p₃ − p₂) and the first is p₁ − (p₂ + p₃)/2. For δ ≠ 0 both vanish if and only if p₁ = p₂ = p₃. Within this model, in-plane isotropy is therefore equivalent to equal populations.

If valley 1 is lowered by Δ and the other two stay level,

p₁ = exp(Δ/k_BT)/[exp(Δ/k_BT) + 2],

σ_xx − σ_yy = e²n⟨⟨τ⟩⟩ δ (3p₁ − 1)/2.   (8)

At Δ = 0, p₁ = 1/3 and the difference is zero. For Δ much larger than k_BT, p₁ → 1 and the difference is that of a single ellipsoid.

With Δ = 10 meV and k_BT = 25.85 meV, p₁ = 0.424. In units of 1/m₀, δ = 1.25 − 5 = −3.75. The sum σ_xx + σ_yy keeps its value 2e²n⟨⟨τ⟩⟩/m⊥, so the relative anisotropy is

(σ_xx − σ_yy)/(σ_xx + σ_yy) = −3.75 × (3 × 0.424 − 1)/2 × 0.32/2 = −0.082.

A direct k-space sum with the Fermi level 6 k_BT below the unshifted minima gives −0.0815. At fixed n the dilute-limit conductivities become σ_xx = 6.08 S/cm and σ_yy = 7.165 S/cm; Fermi statistics at n = 10¹⁷ cm⁻³ lower the latter to 7.16 S/cm and give an anisotropy of −0.0814. The y direction gains because it is the light direction of the valley that gained electrons.

**8. What transport says about the masses**

The in-plane conductivity contains m_MΓ and m_MK through one combination, m⊥, so it cannot separate them. Suppose m⊥ and m∥ are known, which requires n and ⟨⟨τ⟩⟩ as well as σ, and that the density-of-states mass of one valley, m_d = (m_MΓ m_MK m_ML)^(1/3), is also known. Then the product and the sum of the in-plane masses follow:

P = m_MΓ m_MK = m_d³/m∥,

S = m_MΓ + m_MK = 2P/m⊥.

The masses are the roots of x² − Sx + P = 0. Real roots require S² ≥ 4P, that is 4P²/m⊥² ≥ 4P, or P ≥ m⊥². Hence

m⊥² m∥ ≤ m_d³,   (9)

with equality for m_MΓ = m_MK. A set of three masses that violates (9) cannot belong to this model, and the fault may lie in the assumed scalar τ.

In the example m_d = 0.4 m₀, so P = 0.064/0.4 = 0.16 m₀² and S = 0.32/0.32 = 1.0 m₀. The roots are (1 ± √0.36)/2, that is 0.8 m₀ and 0.2 m₀. Nothing in these data tells which belongs to MΓ. A strain experiment can, provided the shift of population outweighs any change of the masses under strain, which (8) leaves out: the sign of the anisotropy is then the sign of δ if the lowered valley is known. Inequality (9) allows m⊥ up to 0.40 m₀, and the actual 0.32 m₀ lies below this bound.

**9. Current tilted from the c axis**

Take a long, narrow bar whose length makes an angle θ with c, with contacts at its two ends. No current crosses the side faces, so away from the ends the current runs along the bar. Let J = j(sin θ, 0, cos θ). The field is F = σ⁻¹J = j(sin θ/σ⊥, 0, cos θ/σ∥). Its component along the current defines the resistivity

ρ(θ) = cos²θ/σ∥ + sin²θ/σ⊥.   (10)

The component along (cos θ, 0, −sin θ) is j sin θ cos θ (1/σ⊥ − 1/σ∥), a transverse field present without any magnetic field. It vanishes at θ = 0 and at 90°, where (10) gives 1/σ∥ and 1/σ⊥.

For θ = 4° the resistivity changes from its on-axis value of 0.189 Ω cm by the fraction sin²θ (σ∥/σ⊥ − 1) = 0.00487 × (0.8 − 1), about −0.1 %. The transverse field is 1.4 % of the longitudinal one. For small θ the first effect is of second order in the tilt and the second is of first order, so in a long bar the transverse field is the more sensitive sign of the anisotropy. A wide, thin layer between two contacts behaves differently: the contacts fix the direction of the field, the transverse field vanishes away from the edges, and the resistivity is 1/(σ∥cos²θ + σ⊥sin²θ), a change of −0.12 % at 4°. The numerical output lists the values used here with further digits.

Computed results

```
general tensor, largest relative grid deviation: 1.1e-06
operations in 6mm: 12
operations keeping M: 4
number of M valleys: 3
free components, one valley: 3
free components, whole crystal: 2
mass M-Gamma: 0.800 m0
mass M-K: 0.200 m0
mass M-L: 0.400 m0
m_perp: 0.3200 m0
m_par: 0.4000 m0
density-of-states mass, one valley: 0.4000 m0
sigma_perp/sigma_par, mass formula: 1.2500
same ratio, uniform scattering operator: 1.2500
same ratio, screened-impurity operator: 1.1017
in-plane anisotropy (xx-yy)/(xx+yy), screened, equal valleys: 2.0e-16 (absolute value)
same anisotropy, valley-1 internal scattering x3: 0.0892
temperature: 300 K
thermal energy kT: 25.852 meV
electron density: 1.00e+17 cm^-3
effective density of states, 3 valleys: 1.905e+19 cm^-3
n/Nc: 0.00525
tau0: 0.100 ps
energy exponent r: -0.5
<<tau>>/tau0: 0.7523
<<tau>>: 0.07523 ps
mobility perp: 413.5 cm^2/(V s)
mobility par: 330.8 cm^2/(V s)
sigma_perp: 6.624 S/cm = 662.4 S/m
sigma_par: 5.300 S/cm = 530.0 S/m
lowering of valley 1: 10.0 meV
population fraction of valley 1: 0.4240
sigma_xx with lowered valley: 6.084 S/cm
sigma_yy with lowered valley: 7.165 S/cm
in-plane anisotropy, formula: -0.0816
in-plane anisotropy, k-space sum: -0.0815
product of in-plane masses P: 0.1600 m0^2
sum of in-plane masses S: 1.0000 m0
recovered masses: 0.2000 and 0.8000 m0
largest m_perp allowed by m_d and m_par: 0.4000 m0
current tilt from c axis: 4.0 degrees
resistivity along c: 0.18870 ohm cm
resistivity at tilt: 0.18851 ohm cm
relative change at tilt: -0.097 %
transverse/longitudinal field at tilt: 0.01393
```
